# What One Special Quasirandom Structure Cannot Say About an Alloy: test program

```python
# Result under test: one special quasirandom structure (SQS) that matches the
# random-alloy pair correlations of four fcc shells gives the right variance of
# neighbour counts and of spectral weight, but not higher moments, the lasting
# decay of a single Bloch state, rare deep states, or the spread of energies
# between small devices. An SQS amplitude averaged over many wavevectors of one
# energy can still decay at nearly the random-alloy rate; that average is not
# computed here.
# Symbols: x = fraction of B; occupation = 1 on B, 0 on A; hop = hopping size t;
# a B site is lower in energy by delta (weak or strong case); M = number of B
# atoms among 12 neighbours; Gamma = decay rate of a Bloch-state probability.
# Sites are integer triples n along the three primitive fcc vectors.
import itertools
import numpy as np
import scipy.fft as sfft
import scipy.sparse as sp
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import jv
from scipy.stats import binom

rng = np.random.default_rng(2718)
x, hop, weak, strong = 1 / 8, 0.010, 0.010, 0.080   # energies in hartree
cell, N = 4, 64
mHa = 1000.0
meV = 1000.0 * physical_constants["Hartree energy in eV"][0]

# ---------- lattice geometry ----------
shells = {2: [], 4: [], 6: [], 8: []}    # keyed by squared length in (a/2)^2
for n in itertools.product(range(-3, 4), repeat=3):
    r2 = (n[1] + n[2])**2 + (n[0] + n[2])**2 + (n[0] + n[1])**2
    if r2 in shells:
        shells[r2].append(n)
sizes = [len(v) for v in shells.values()]
assert sizes == [12, 6, 24, 12]


def neighbour_matrix(L, vectors, periodic=True):
    sites = np.indices((L, L, L)).reshape(3, -1)
    rows, cols = [], []
    for v in vectors:
        target = sites + np.array(v)[:, None]
        inside = np.ones(L**3, bool)
        if not periodic:
            inside = np.all((target >= 0) & (target < L), axis=0)
        target = target % L
        index = (target[0] * L + target[1]) * L + target[2]
        rows.append(np.arange(L**3)[inside])
        cols.append(index[inside])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    return sp.csr_matrix((np.ones(len(rows)), (rows, cols)), shape=(L**3, L**3))


# ---------- collect cells with exactly matched pair shells ----------
trials = 60000
chosen = rng.random((trials, N)).argsort(axis=1)[:, :int(N * x)]
occ = np.zeros((trials, N))
np.put_along_axis(occ, chosen, 1.0, axis=1)
cell_mats = [neighbour_matrix(cell, v).toarray() for v in shells.values()]
match = np.ones(trials, bool)
for A, z in zip(cell_mats, sizes):
    match &= np.abs(((occ @ A) * occ).sum(axis=1) - N * z * x**2) < 1e-9
family = occ[match]
assert len(family) >= 10
M = family @ cell_mats[0]
var_M = M.var(axis=1)
third_M = ((M - M.mean(axis=1)[:, None])**3).mean(axis=1)
var_random = binom.var(12, x)
counts = np.arange(13)
third_random = np.sum((counts - 12 * x)**3 * binom.pmf(counts, 12, x))
assert np.allclose(var_M, var_random, atol=1e-12)
assert np.ptp(third_M) > 0.05
# the variance identity is also tested on cells whose pairs are not matched
for s in occ[:20]:
    C = [s @ A @ s / (N * z) - x**2 for A, z in zip(cell_mats, sizes)]
    formula = 12 * (x * (1 - x) + 4*C[0] + 2*C[1] + 4*C[2] + C[3])
    assert abs((cell_mats[0] @ s).var() - formula) < 1e-12
best = np.argmin(np.abs(third_M - third_random))
sqs = family[best].reshape(cell, cell, cell)
rare_sqs = np.mean(M[best] >= 6)
rare_family = np.mean(np.any(M >= 6, axis=1))
p_rare = binom.sf(5, 12, x)

# correlations left over after the four matched shells
matched = {tuple(np.array(v) % cell) for vs in shells.values() for v in vs}
left = [R for R in itertools.product(range(cell), repeat=3)
        if R != (0, 0, 0) and R not in matched]
left_sum = sum(np.mean(sqs * np.roll(sqs, R, axis=(0, 1, 2))) - x**2 for R in left)
assert abs(left_sum + x * (1 - x)) < 1e-12


# ---------- alloy broadening ----------
def band(a, b, c):
    return -2 * hop * (np.cos(a) + np.cos(b) + np.cos(c)
                       + np.cos(a - b) + np.cos(b - c) + np.cos(c - a))


def band_grid(L, k):
    q = 2 * np.pi * np.arange(L) / L
    return band((k[0] + q)[:, None, None], (k[1] + q)[None, :, None],
                (k[2] + q)[None, None, :])


def amplitude(potential, k, times):
    """<k|exp(-iHt)|k> by Chebyshev expansion; k is the grid origin."""
    L = potential.shape[0]
    eps = band_grid(L, k)
    centre, half = -4 * hop, 9 * hop
    steps = int(half * times.max() / 2) + 25

    def apply(f):
        return (sfft.ifftn(eps * sfft.fftn(f)) + (potential - centre) * f) / half

    old = np.full((L, L, L), L**-1.5, complex)
    new = apply(old)
    m1 = np.vdot(old, new).real
    moments = [1.0, m1]
    for _ in range(steps):
        old, new = new, 2 * apply(new) - old
        moments.append(2 * np.vdot(old, old).real - 1.0)
        moments.append(2 * np.vdot(new, old).real - m1)
    order = np.arange(len(moments))
    coef = np.array(moments) * (-1j)**(order % 4) * np.where(order == 0, 1, 2)
    return np.exp(-1j * centre * times) * (coef @ jv(order[:, None], half * times))


def sqs_bloch(s, delta, k):
    """Plane-wave Hamiltonian of the tiled cell; first basis state is k."""
    V = np.fft.fftn(-delta * (s - x)) / N
    g = np.indices((cell,) * 3).reshape(3, -1)
    d = (g[:, :, None] - g[:, None, :]) % cell
    return np.diag(band_grid(cell, k).ravel()) + V[d[0], d[1], d[2]]


E0 = -3 * hop
green = np.mean(1 / (E0 + 0.1j * hop - band_grid(120, (0.013, 0.007, 0.019))))
rho = -green.imag / np.pi
mu2 = weak**2 * x * (1 - x)
mu3 = -weak**3 * x * (1 - x) * (1 - 2 * x)
gamma_golden = 2 * np.pi * mu2 * rho
gamma_theory = -2 * (mu2 * green + mu3 * green**2).imag
times = np.linspace(0.4, 1.6, 25) / gamma_theory
mean_amp, survival_sqs, spread = 0, [], []
n_k = 8
for i in range(n_k):
    u = rng.normal(size=3)
    u /= np.abs(u).max()
    scan = np.linspace(0, 2 * np.pi, 400)
    first = scan[np.argmax(band(*(u[:, None] * scan)) > E0)]
    k = u * brentq(lambda s: band(*(u * s)) - E0, 0, first)
    V = -weak * ((rng.random((32, 32, 32)) < x) - x)
    mean_amp = mean_amp + amplitude(V, k, times) * np.exp(1j * E0 * times) / n_k
    H = sqs_bloch(sqs, weak, k)
    levels, vec = np.linalg.eigh(H)
    weight = np.abs(vec[0])**2
    survival_sqs.append(np.sum(weight**2))
    spread.append((H @ H)[0, 0].real - H[0, 0].real**2)
    if i == 0:   # same propagation applied to the tiled SQS
        tiled = amplitude(-weak * (np.tile(sqs, (8, 8, 8)) - x), k, times)
        direct = np.exp(-1j * np.outer(times, levels)) @ weight
        assert np.max(np.abs(tiled - direct)) < 1e-8
gamma_measured = np.polyfit(times, -np.log(np.abs(mean_amp)**2), 1)[0]
# tolerance: a few per cent sampling noise plus neglected fourth-order terms
assert abs(gamma_measured / gamma_theory - 1) < 0.12
assert np.allclose(spread, mu2, rtol=1e-10)
assert np.mean(survival_sqs) > 0.5 > np.abs(mean_amp[-1])**2

# ---------- rare deep states ----------
hop_cell = -hop * cell_mats[0]
edges = np.array([np.linalg.eigvalsh(hop_cell - strong * np.diag(s))[0]
                  for s in family[:60]])
e_cell, v_cell = np.linalg.eigh(hop_cell - strong * np.diag(sqs.ravel()))
edge = e_cell[0]
share_sqs = 1 / (N * np.sum(v_cell[:, 0]**4))
shift = -strong * x      # the plane-wave matrix omits the mean potential
assert abs(np.linalg.eigvalsh(sqs_bloch(sqs, strong, (0, 0, 0)))[0] + shift - edge) < 1e-10
for _ in range(10):
    k = rng.uniform(-np.pi / cell, np.pi / cell, 3)
    assert np.linalg.eigvalsh(sqs_bloch(sqs, strong, k))[0] + shift > edge
assert np.ptp(edges) > 0.0005

L = 24
adjacency = neighbour_matrix(L, shells[2])


def lowest(occupation):
    H = -hop * adjacency - sp.diags(strong * occupation)
    e, v = eigsh(H.tocsr(), k=1, which="SA", tol=1e-7, v0=np.ones(L**3))
    return e[0], v[:, 0]


deep, participation, frequency = [], [], []
record = None
for _ in range(8):
    s = (rng.random(L**3) < x).astype(float)
    e, v = lowest(s)
    deep.append(e)
    participation.append(1 / np.sum(v**4))
    frequency.append(np.mean(adjacency @ s >= 6))
    if record is None or e < record[0]:
        record = (e, v, s)
deep = np.array(deep)
floor = -12 * hop - strong
assert np.mean(deep) < edge and np.all(deep > floor) and edge > floor
assert np.median(participation) < 0.1 * share_sqs * L**3
# tolerance: about two hundred correlated rare events in the sample
assert abs(np.mean(frequency) / p_rare - 1) < 0.4
e_rare, v_rare, s_rare = record
peak = np.array(np.unravel_index(np.argmax(v_rare**2), (L, L, L)))
region = np.array([(0, 0, 0)] + sum(shells.values(), []))
where = np.ravel_multi_index(((peak + region) % L).T, (L, L, L))
host = np.tile(sqs, (L // cell,) * 3).ravel()
b_before, b_after = host[where].sum(), s_rare[where].sum()
host[where] = s_rare[where]
e_transplant = lowest(host)[0]
recovered = (edge - e_transplant) / (edge - e_rare)
assert recovered > 0.5

# ---------- variability of a small confined device ----------
D = 10
box = -hop * neighbour_matrix(D, shells[2], periodic=False)
e_box, v_box = eigsh(box, k=1, which="SA")
psi = v_box[:, 0]
w = psi**2


def device_energy(occupation):
    H = (box - sp.diags(weak * occupation)).tocsr()
    return eigsh(H, k=1, which="SA", tol=1e-8, v0=psi, return_eigenvectors=False)[0]


n_dev = 150
sd_random = np.std([device_energy((rng.random(D**3) < x).astype(float))
                    for _ in range(n_dev)], ddof=1)
sd_formula = weak * np.sqrt(x * (1 - x) * np.sum(w**2))
sites = np.indices((D, D, D)).reshape(3, -1)
e_shift, first_order = [], []
for origin in itertools.product(range(cell), repeat=3):
    pos = (sites + np.array(origin)[:, None]) % cell
    s = sqs[pos[0], pos[1], pos[2]]
    e_shift.append(device_energy(s))
    first_order.append(-weak * w @ s)
sd_sqs = np.std(e_shift)
power = np.abs(np.fft.fftn(sqs) / N)**2
sd_fourier = 0.0
for g in itertools.product(range(cell), repeat=3):
    if g != (0, 0, 0):
        w_g = np.sum(w * np.exp(2j * np.pi * (np.array(g) @ sites) / cell))
        sd_fourier += weak**2 * abs(w_g)**2 * power[g]
sd_fourier = np.sqrt(sd_fourier)
assert abs(sd_fourier - np.std(first_order)) < 1e-12
# tolerance: 6 per cent sampling error and a second-order shift near 8 per cent
assert abs(sd_random / sd_formula - 1) < 0.25
assert sd_sqs < 0.4 * sd_random

# ---------- results ----------
print(f"B fraction x: {x:.3f}; sites in SQS cell: {N}")
print(f"hopping t: {hop*mHa:.1f} mHa")
print(f"site-energy lowering, weak / strong: {weak*mHa:.1f} / {strong*mHa:.1f} mHa")
print(f"random trial cells: {trials}; cells matching four pair shells: {len(family)}")
print(f"variance of M, random / every matched cell: {var_random:.4f} / {var_M[best]:.4f}")
print(f"third central moment of M, random: {third_random:.4f}")
print(f"third central moment of M, matched cells, min / max: {third_M.min():.4f} / {third_M.max():.4f}")
print(f"third central moment of M, chosen SQS: {third_M[best]:.4f}")
print(f"probability of M>=6, binomial: {p_rare:.6f}")
print(f"frequency of M>=6, large random samples: {np.mean(frequency):.6f}")
print(f"frequency of M>=6, chosen SQS: {rare_sqs:.6f}; smallest nonzero value 1/N: {1/N:.6f}")
print(f"share of matched cells with any M>=6 site: {rare_family:.4f}")
print(f"unmatched separations: {len(left)}; sum of their pair correlations: {left_sum:.6f}")
print(f"Bloch-state energy: {E0*mHa:.1f} mHa; wavevectors averaged: {n_k}")
print(f"density of states there: {rho/mHa:.6f} per mHa per site")
print(f"real part of site Green function: {green.real/mHa:.6f} per mHa")
print(f"rms spectral spread, random formula / SQS: {np.sqrt(mu2)*mHa:.4f} / {np.sqrt(np.mean(spread))*mHa:.4f} mHa")
print(f"Gamma, golden rule: {gamma_golden*mHa:.4f} mHa")
print(f"Gamma, with third-order term: {gamma_theory*mHa:.4f} mHa")
print(f"Gamma, propagated random alloys: {gamma_measured*mHa:.4f} mHa = {gamma_measured*meV:.2f} meV")
print(f"last propagation time: {times[-1]:.0f} atomic units")
print(f"random alloys, squared k-averaged amplitude at last time: {np.abs(mean_amp[-1])**2:.4f}")
print(f"SQS long-time survival of single Bloch states, mean over k (not a squared k-averaged amplitude): {np.mean(survival_sqs):.4f}")
print(f"SQS long-time mean survival, min / max over k: {min(survival_sqs):.4f} / {max(survival_sqs):.4f}")
print(f"SQS levels within Gamma, N*rho*Gamma: {N*rho*gamma_theory:.4f}")
print(f"cell size with one level within Gamma: {1/(rho*gamma_theory):.0f} sites")
print(f"spectral floor of infinite random alloy: {floor*mHa:.2f} mHa")
print(f"chosen SQS band edge: {edge*mHa:.2f} mHa")
print(f"band edges of {len(edges)} matched cells, min / max: {edges.min()*mHa:.2f} / {edges.max()*mHa:.2f} mHa")
print(f"random-alloy sample size: {L**3} sites; samples: {len(deep)}")
print(f"lowest random level, min / mean / max: {deep.min()*mHa:.2f} / {deep.mean()*mHa:.2f} / {deep.max()*mHa:.2f} mHa")
print(f"samples with a level below chosen SQS edge: {np.sum(deep < edge)}")
print(f"participation number of lowest random states, median: {np.median(participation):.1f} sites")
print(f"participation number of SQS edge state in same volume: {share_sqs*L**3:.0f} sites")
print(f"transplanted region: {len(region)} sites; B atoms before / after: {b_before:.0f} / {b_after:.0f}")
print(f"lowest level after transplant into SQS: {e_transplant*mHa:.2f} mHa")
print(f"share of the depth recovered by transplant: {recovered:.4f}")
print(f"device size: {D**3} sites; random devices: {n_dev}; SQS origins: {len(e_shift)}")
print(f"sum of squared device weights: {np.sum(w**2):.6f}")
print(f"device energy std, random, first-order formula: {sd_formula*mHa:.4f} mHa")
print(f"device energy std, random, diagonalized: {sd_random*mHa:.4f} mHa = {sd_random*meV:.2f} meV")
print(f"device energy std, SQS origins, first order: {sd_fourier*mHa:.4f} mHa")
print(f"device energy std, SQS origins, diagonalized: {sd_sqs*mHa:.4f} mHa = {sd_sqs*meV:.2f} meV")
print("success")
```

Printed output:

```
B fraction x: 0.125; sites in SQS cell: 64
hopping t: 10.0 mHa
site-energy lowering, weak / strong: 10.0 / 80.0 mHa
random trial cells: 60000; cells matching four pair shells: 61
variance of M, random / every matched cell: 1.3125 / 1.3125
third central moment of M, random: 0.9844
third central moment of M, matched cells, min / max: 0.4688 / 1.6875
third central moment of M, chosen SQS: 0.9375
probability of M>=6, binomial: 0.001794
frequency of M>=6, large random samples: 0.001790
frequency of M>=6, chosen SQS: 0.000000; smallest nonzero value 1/N: 0.015625
share of matched cells with any M>=6 site: 0.0820
unmatched separations: 15; sum of their pair correlations: -0.109375
Bloch-state energy: -30.0 mHa; wavevectors averaged: 8
density of states there: 0.004463 per mHa per site
real part of site Green function: -0.016864 per mHa
rms spectral spread, random formula / SQS: 3.3072 / 3.3072 mHa
Gamma, golden rule: 0.3067 mHa
Gamma, with third-order term: 0.3843 mHa
Gamma, propagated random alloys: 0.3893 mHa = 10.59 meV
last propagation time: 4164 atomic units
random alloys, squared k-averaged amplitude at last time: 0.1954
SQS long-time survival of single Bloch states, mean over k (not a squared k-averaged amplitude): 0.5714
SQS long-time mean survival, min / max over k: 0.3410 / 0.8736
SQS levels within Gamma, N*rho*Gamma: 0.1097
cell size with one level within Gamma: 583 sites
spectral floor of infinite random alloy: -200.00 mHa
chosen SQS band edge: -141.92 mHa
band edges of 60 matched cells, min / max: -142.10 / -141.58 mHa
random-alloy sample size: 13824 sites; samples: 8
lowest random level, min / mean / max: -150.12 / -147.48 / -145.43 mHa
samples with a level below chosen SQS edge: 8
participation number of lowest random states, median: 48.0 sites
participation number of SQS edge state in same volume: 5506 sites
transplanted region: 55 sites; B atoms before / after: 8 / 16
lowest level after transplant into SQS: -149.43 mHa
share of the depth recovered by transplant: 0.9166
device size: 1000 sites; random devices: 150; SQS origins: 64
sum of squared device weights: 0.002813
device energy std, random, first-order formula: 0.1754 mHa
device energy std, random, diagonalized: 0.1906 mHa = 5.19 meV
device energy std, SQS origins, first order: 0.0164 mHa
device energy std, SQS origins, diagonalized: 0.0178 mHa = 0.48 meV
success
```
